**Zero current of a heated electron ratchet with in-phase modulation**

The program tests that a potential energy U = U0 cos(qx) and heating proportional to 1 + h cos(q(x−s)) drive no direct current at s = 0. Here q is 2π divided by the period, h is the relative intensity modulation and s is the displacement of the heating pattern. The nonlinear drift-diffusion equation is solved by shooting, and the program asserts zero flow at s = 0 and at half a period, reversal of the flow with the sign of s, and agreement with the weak-modulation formula at small potential amplitude. Pressure derivatives are checked against sums over the momentum plane, and the heat-diffusion formula against a finite-difference solution. A separate kinetic equation with inertia also gives zero flow in phase and a finite flow at a quarter period. For the gallium nitride example, the electron flow times e is −51.5 µA/mm at a quarter period and −3.2 µA/mm at 10 nm. With a skewed potential, the program asserts that heat diffusion or inertia produces a current even when the heating has the shape of the potential.

## Numerical check

```python
"""
Lateral electron ratchet driven by heating: test of zero current in phase.
Claim: potential energy U = U0 cos(q x) and heating ~ 1 + h cos(q (x-s))
give no direct current for s = 0, at any amplitude with a populated channel.
Drift-diffusion: J/mu = -(n U' + d/dx [P(n,T) + e^2 n^2/(2C)]).
n: sheet density, T: electron temperature, P: pressure of a 2D Fermi gas,
C: gate capacitance per area, mu: mobility, J: particle flow toward +x.
Weak modulation: J = mu P_T/(P_n + n e^2/C) <dT U'>.
Internal units: eV, nm, K; theta = q x; flow = J/(mu q) in eV/nm^2.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson
from scipy.special import spence

# ---- rough typical parameters of a gated GaN channel ----
PERIOD, GATE_DISTANCE = 1000.0, 20.0       # nm
MASS_RATIO, EPS_R = 0.20, 9.0
N0 = 0.08                                 # nm^-2
MOBILITY = 0.15                           # m^2/(V s)
U0 = 0.5                                  # eV
T_LATTICE, HEATING, DEPTH = 300.0, 2.0, 0.5
TAU_ENERGY = 0.2e-12                      # s
LATTICE_KAPPA = 200.0                     # W/(m K)
BREAKDOWN = 3.0                           # MV/cm
BARRIER = 1.0                             # eV
TRIAL_EXPONENT = 0.5                      # scattering time ~ energy^exponent

KB = sc.k / sc.e
MASS = MASS_RATIO * sc.m_e
DOS = MASS / (math.pi * sc.hbar**2) * sc.e * 1e-18
H2M = sc.hbar**2 / (2 * MASS * sc.e) * 1e18
EPS = EPS_R * sc.epsilon_0
GATE = sc.e * GATE_DISTANCE * 1e-9 / EPS * 1e18    # e^2/C, eV nm^2
Q = 2 * math.pi / PERIOD
T0 = T_LATTICE + HEATING
TO_CURRENT = sc.e * MOBILITY * Q * 1e27 * 1e3      # flow to uA/mm


def pressure_slopes(n, temp):
    """dP/dn at fixed T and dP/dT at fixed n."""
    z = n / (DOS * KB * temp)
    fill = -math.expm1(-z)
    p_n = n / (DOS * fill)
    p_t = DOS * KB**2 * temp * (-2 * spence(math.exp(z)) - z*z/fill)
    return p_n, p_t


def chemical_potential(n, temp):
    return KB * temp * math.log(math.expm1(n / (DOS * KB * temp)))


# Pressure from its definition as momentum flux, summed over the k plane
k_axis = np.linspace(-2.6, 2.6, 421)
kx, ky = np.meshgrid(k_axis, k_axis)
k_cell = (k_axis[1] - k_axis[0])**2 * 2 / (2 * math.pi)**2


def k_plane(n, temp):
    arg = (H2M*(kx**2 + ky**2) - chemical_potential(n, temp))/(KB*temp)
    occupation = 1 / (1 + np.exp(arg))
    density = occupation.sum() * k_cell
    flux = (2 * H2M * kx**2 * occupation).sum() * k_cell
    return density, flux


P_N, P_T = pressure_slopes(N0, T0)
assert abs(k_plane(N0, T0)[0] / N0 - 1) < 1e-7
step_n, step_t = 1e-4 * N0, 0.1
slope_n = (k_plane(N0+step_n, T0)[1] - k_plane(N0-step_n, T0)[1])
slope_t = (k_plane(N0, T0+step_t)[1] - k_plane(N0, T0-step_t)[1])
assert abs(slope_n / (2*step_n) / P_N - 1) < 1e-5
assert abs(slope_t / (2*step_t) / P_T - 1) < 1e-5


def energy_moment(power, n, temp):
    """Integral of E^power (-df/dE)."""
    mu_c = chemical_potential(n, temp)
    energy = np.linspace(0, mu_c + 40*KB*temp, 20001)
    weight = 1/(4*KB*temp*np.cosh((energy-mu_c)/(2*KB*temp))**2)
    return simpson(energy**power * weight, x=energy)


def thermopower_slope(exponent):
    """Density derivative of (mean transport energy - mu_c)/T."""
    values = []
    for n in (N0 + step_n, N0 - step_n):
        mean = (energy_moment(2 + exponent, n, T0)
                / energy_moment(1 + exponent, n, T0))
        values.append((mean - chemical_potential(n, T0)) / T0)
    return (values[0] - values[1]) / (2 * step_n)


slope_constant_tau = thermopower_slope(0.0)
assert abs(slope_constant_tau / (-P_T / N0**2) - 1) < 1e-4
scattering_factor = thermopower_slope(TRIAL_EXPONENT)/slope_constant_tau

# Electron heat diffusion length at constant scattering time
L0, L1, L2 = [DOS * energy_moment(p, N0, T0) for p in (1, 2, 3)]
heat_diffusivity = MOBILITY * (L2 - L1**2 / L0) / (T0 * P_T)   # m^2/s
HEAT_LENGTH = math.sqrt(heat_diffusivity * TAU_ENERGY) * 1e9


def heat_filter(harmonic):
    return 1 / (1 + (harmonic * Q * HEAT_LENGTH)**2)


DT = HEATING * DEPTH * heat_filter(1)
points = 400
grid = 2 * math.pi * np.arange(points) / points
eye = np.eye(points)
laplace = np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2*eye
laplace /= (grid[1] - grid[0])**2
source = HEATING * DEPTH * np.cos(grid - 0.7)
heat_solution = np.linalg.solve(eye - (Q*HEAT_LENGTH)**2*laplace, source)
assert np.max(abs(heat_solution - DT*np.cos(grid-0.7))) < 1e-4 * DT


def ring(d_pot, temp, d_temp, friction_power=0.0, start=(N0, 0.0)):
    """Shoot for the periodic density with mean N0; return flow and pushes.
    Friction (1/mobility) may grow as a power of the temperature."""
    def shoot(guess):
        def slope(theta, y):
            n, t = y[0], temp(theta)
            p_n, p_t = pressure_slopes(n, t)
            drag = guess[1] * (t / T0)**friction_power
            push = n * d_pot(theta)
            dn = -(drag + push + p_t*d_temp(theta)) / (p_n + n*GATE)
            return [dn, n, push]
        state, half_push = [guess[0], 0.0, 0.0], 0.0
        for a, b in ((0, math.pi), (math.pi, 2*math.pi)):
            run = solve_ivp(slope, (a, b), state, method="DOP853",
                            rtol=1e-12, atol=1e-15)
            assert run.success
            state = run.y[:, -1]
            if a == 0:
                half_push = state[2]
        miss = np.array([state[0]-guess[0], state[1]/(2*math.pi)-N0])
        return miss, half_push, state[2]

    guess = np.array(start, float)
    steps = (1e-4 * N0, 1e-5)
    for _ in range(8):
        miss, first, total = shoot(guess)
        if np.max(abs(miss)) < 5e-13:
            break
        jac = np.empty((2, 2))
        for j in range(2):
            moved = guess.copy()
            moved[j] += steps[j]
            jac[:, j] = (shoot(moved)[0] - miss) / steps[j]
        guess = guess - np.linalg.solve(jac, miss)
    miss, first, total = shoot(guess)
    assert np.max(abs(miss)) < 1e-11
    return guess[1], -first, -(total - first)


def sinusoids(phase, pot=U0, amp=DT, friction_power=0.0, start=(N0, 0.0)):
    return ring(lambda x: -pot * math.sin(x),
                lambda x: T0 + amp * math.cos(x - phase),
                lambda x: -amp * math.sin(x - phase),
                friction_power, start)


in_phase = sinusoids(0.0)
quarter = sinusoids(math.pi / 2)
opposite = sinusoids(math.pi)
reverse = sinusoids(-math.pi / 2)
slip = sinusoids(Q * 10.0)
scale = abs(quarter[0])
assert abs(in_phase[0]) < 1e-4 * scale
assert abs(opposite[0]) < 1e-4 * scale
assert abs(reverse[0] + quarter[0]) < 1e-3 * scale
assert quarter[0] < 0

# The same solution is reached from a different starting guess
again = sinusoids(math.pi / 2, start=(1.2 * N0, 1e-3))
assert abs(again[0] - quarter[0]) < 1e-4 * scale

# Strong modulation and temperature-dependent mobility
strong_zero = sinusoids(0.0, 2.0, 150.0, 1.5)
strong = sinusoids(1.0, 2.0, 150.0, 1.5)
assert abs(strong_zero[0]) < 1e-5 * abs(strong[0])
mean_friction = np.mean(((T0 + 150*np.cos(grid - 1.0)) / T0)**1.5)
net_push = (strong[1] + strong[2]) / (2 * math.pi)
assert abs(strong[0] * mean_friction / net_push - 1) < 1e-4


def weak_flow(phase, pot, amp):
    return -P_T / (P_N + N0*GATE) * pot * amp * math.sin(phase) / 2


for angle in (0.6, 1.5):
    small = sinusoids(angle, 0.05, DT)[0]
    assert abs(small / weak_flow(angle, 0.05, DT) - 1) < 3e-3

# Skewed potential: local heating gives zero, diffused heating does not
SKEW = 0.5


def skewed(f1, f2):
    amp = HEATING * DEPTH
    return ring(
        lambda x: U0 * (-math.sin(x) + 2*SKEW*math.cos(2*x)),
        lambda x: T0 + amp*(f1*math.cos(x) + SKEW*f2*math.sin(2*x)),
        lambda x: amp*(-f1*math.sin(x) + 2*SKEW*f2*math.cos(2*x)))[0]


skew_local = skewed(1.0, 1.0)
skew_diffused = skewed(heat_filter(1), heat_filter(2))
assert abs(skew_local) < 1e-4 * scale
assert abs(skew_diffused) > 1e-3 * scale

# Kinetic equation with inertia (mass, mean temperature and q set to one)
SITES, HERMITES = 41, 16
site = 2 * math.pi * np.arange(SITES) / SITES
diff = np.zeros((SITES, SITES))
for i in range(SITES):
    for j in range(SITES):
        if i != j:
            diff[i, j] = 0.5*(-1)**(i-j)/math.sin((site[i]-site[j])/2)


def kinetic(potential, temperature, friction):
    """Steady Klein-Kramers equation in a Hermite velocity basis."""
    size = SITES * HERMITES
    matrix = np.zeros((size, size))
    force = np.diag(diff @ potential)
    excess = np.diag(temperature - 1)

    def add(row, col, block):
        if 0 <= col < HERMITES:
            matrix[row*SITES:(row+1)*SITES,
                   col*SITES:(col+1)*SITES] += block
    for h in range(HERMITES):
        add(h, h - 1, -diff - force)
        add(h, h + 1, -(h + 1) * diff)
        add(h, h, -friction * h * np.eye(SITES))
        add(h, h - 2, friction * excess)
    matrix[0] = 0
    matrix[0, :SITES] = 1 / SITES
    right = np.zeros(size)
    right[0] = 1
    answer = np.linalg.solve(matrix, right)
    return answer[SITES:2*SITES].mean(), answer[:SITES]


pot_k, mod_k = 0.6, 0.4
cosine = pot_k * np.cos(site)
kin_zero = kinetic(cosine, 1 + mod_k*np.cos(site), 2.0)[0]
kin_quarter = kinetic(cosine, 1 + mod_k*np.sin(site), 2.0)[0]
assert abs(kin_zero) < 1e-9 and kin_quarter < -1e-3
temp_k = 1 + mod_k * np.sin(site)
flow_k, dens_k = kinetic(cosine, temp_k, 20.0)
loop_k = 20.0 * flow_k * np.mean(1 / (dens_k * temp_k))
loop_formula = -pot_k * (1/math.sqrt(1 - mod_k**2) - 1) / mod_k
assert abs(loop_k / loop_formula - 1) < 0.02
skew_pot = 0.6*np.cos(site) + 0.3*np.sin(2*site)
skew_3 = kinetic(skew_pot, 1 + 0.4*skew_pot, 3.0)[0]
skew_30 = kinetic(skew_pot, 1 + 0.4*skew_pot, 30.0)[0]
assert abs(skew_3) > 1e-4
assert abs(30 * skew_30) < 0.1 * abs(3 * skew_3)

# ---- sizes of neglected effects ----
tau = MOBILITY * MASS / sc.e
fermi_speed = sc.hbar * math.sqrt(2*math.pi*N0*1e18) / MASS
free_path = fermi_speed * tau * 1e9
qd = Q * GATE_DISTANCE
gate_q = GATE / (qd * (1 + 1/math.tanh(qd)))
nonlocal_factor = math.exp(-qd)*(P_N + N0*GATE)/(P_N + N0*gate_q)
well_field = sc.e * N0 * 1e18 / (2 * EPS) * 1e-9          # V/nm
# The two numbers are the first zeros of the Airy function
subband_gap = (4.08795 - 2.33811) * (H2M * well_field**2)**(1/3)
mu_c0 = chemical_potential(N0, T0)
second = DOS*KB*T0*math.log1p(math.exp((mu_c0-subband_gap)/(KB*T0)))
absorbed = P_T * sc.e * 1e18 * HEATING / TAU_ENERGY       # W/m^2
lattice_wave = absorbed * DEPTH / (LATTICE_KAPPA * Q * 1e9)
swing_field = U0 / GATE_DISTANCE                          # V/nm
barrier_field = 2 * well_field + swing_field
tunnel = 4 * BARRIER**1.5 / (3 * math.sqrt(H2M) * barrier_field)
screened = U0 * P_N / (P_N + N0 * GATE)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Period", PERIOD, "nm")
show("Gate distance", GATE_DISTANCE, "nm")
show("Effective mass / electron mass", MASS_RATIO)
show("Relative permittivity", EPS_R)
show("Mean sheet density", N0 * 1e14, "cm^-2")
show("Mobility", MOBILITY * 1e4, "cm^2/Vs")
show("Gate potential amplitude", U0, "eV")
show("Lattice temperature", T_LATTICE, "K")
show("Mean electron heating", HEATING, "K")
show("Relative intensity modulation", DEPTH)
show("Energy relaxation time", TAU_ENERGY * 1e12, "ps")
show("Chemical potential / kT", mu_c0 / (KB * T0))
show("Pressure slope P_n", P_N, "eV")
show("Gate stiffness n e^2/C", N0 * GATE, "eV")
show("Pressure slope P_T", P_T * 1e14, "eV/(cm^2 K)")
show("Heat diffusion length", HEAT_LENGTH, "nm")
show("Heat filter, first harmonic", heat_filter(1))
show("Temperature modulation amplitude", DT, "K")
show("Screened potential amplitude", screened * 1e3, "meV")
for name, result in (("zero", in_phase), ("10 nm", slip),
                     ("quarter period", quarter),
                     ("half period", opposite)):
    show(f"Electron flow times e, shift {name}",
         result[0] * TO_CURRENT, "uA/mm")
show("Weak-modulation formula, quarter period",
     weak_flow(math.pi/2, U0, DT) * TO_CURRENT, "uA/mm")
for name, result in (("zero", in_phase), ("quarter", quarter)):
    show(f"Push right of maximum, shift {name}",
         result[1] * 1e3, "meV/nm^2", ".5f")
    show(f"Push left of maximum, shift {name}",
         result[2] * 1e3, "meV/nm^2", ".5f")
show("Strong test: potential amplitude", 2.0, "eV")
show("Strong test: temperature amplitude", 150.0, "K")
show("Strong test: |in-phase flow / flow at 1 rad|",
     abs(strong_zero[0] / strong[0]), "", ".1e")
show("Skewed, local heating: |flow / quarter flow|",
     abs(skew_local) / scale, "", ".1e")
show("Skewed, diffused heating: |flow / quarter flow|",
     abs(skew_diffused) / scale)
show("Kinetic flow in phase (scaled)", kin_zero, "", ".1e")
show("Kinetic flow at quarter period (scaled)", kin_quarter)
show("Kinetic flow, skewed local heating (scaled)", skew_3)
show("Trial scattering exponent", TRIAL_EXPONENT)
show("Current factor from that exponent", scattering_factor)
show("Mean free path", free_path, "nm")
show("q times mean free path", Q * free_path * 1.0)
show("Current factor from nonlocal gating", nonlocal_factor)
show("Second-subband share (estimate)", 100 * second / N0, "%")
show("Absorbed power density", absorbed * 1e-4, "W/cm^2")
show("Lattice temperature modulation", lattice_wave * 1e3, "mK")
show("Barrier field (gate-induced charge)", barrier_field * 10, "MV/cm")
show("Barrier field / rough breakdown field",
     barrier_field * 10 / BREAKDOWN)
show("Tunnelling exponent, rough 1 eV barrier", tunnel)
show("Oscillating momentum flux / heating pressure", tau / TAU_ENERGY)
print("checks complete")
```

Printed output:

```
Period: 1000 nm
Gate distance: 20 nm
Effective mass / electron mass: 0.2
Relative permittivity: 9
Mean sheet density: 8e+12 cm^-2
Mobility: 1500 cm^2/Vs
Gate potential amplitude: 0.5 eV
Lattice temperature: 300 K
Mean electron heating: 2 K
Relative intensity modulation: 0.5
Energy relaxation time: 0.2 ps
Chemical potential / kT: 3.654
Pressure slope P_n: 0.09823 eV
Gate stiffness n e^2/C: 3.217 eV
Pressure slope P_T: 5.06e+08 eV/(cm^2 K)
Heat diffusion length: 54.32 nm
Heat filter, first harmonic: 0.8957
Temperature modulation amplitude: 0.8957 K
Screened potential amplitude: 14.82 meV
Electron flow times e, shift zero: 3.882e-09 uA/mm
Electron flow times e, shift 10 nm: -3.232 uA/mm
Electron flow times e, shift quarter period: -51.47 uA/mm
Electron flow times e, shift half period: 1.259e-09 uA/mm
Weak-modulation formula, quarter period: -51.6 uA/mm
Push right of maximum, shift zero: 79.99956 meV/nm^2
Push left of maximum, shift zero: -79.99956 meV/nm^2
Push right of maximum, shift quarter: 79.99849 meV/nm^2
Push left of maximum, shift quarter: -80.00063 meV/nm^2
Strong test: potential amplitude: 2 eV
Strong test: temperature amplitude: 150 K
Strong test: |in-phase flow / flow at 1 rad|: 5.2e-13
Skewed, local heating: |flow / quarter flow|: 7.6e-10
Skewed, diffused heating: |flow / quarter flow|: 0.01367
Kinetic flow in phase (scaled): 5.3e-17
Kinetic flow at quarter period (scaled): -0.04388
Kinetic flow, skewed local heating (scaled): 0.0005402
Trial scattering exponent: 0.5
Current factor from that exponent: 1.204
Mean free path: 70 nm
q times mean free path: 0.4398
Current factor from nonlocal gating: 0.9935
Second-subband share (estimate): 0.7663 %
Absorbed power density: 810.6 W/cm^2
Lattice temperature modulation: 3.225 mK
Barrier field (gate-induced charge): 1.858 MV/cm
Barrier field / rough breakdown field: 0.6195
Tunnelling exponent, rough 1 eV barrier: 16.44
Oscillating momentum flux / heating pressure: 0.8528
checks complete
```
